# Mass dependence of the jump rate and the kinetic-energy factor

An atom of mass $m_a$ and an isotope of mass $m_b$ that make the same jump in the same crystal do so at different rates. This appendix derives the ratio of the two rates from classical harmonic transition-state theory. The outcome is a logarithmic slope

$$\frac{d\ln w}{d\ln m_t}=-\frac{\Delta K}{2},$$

where $w$ is the jump rate, $m_t$ the mass of the jumping (tagged) atom, and $\Delta K$ the share of the kinetic energy of the unstable saddle mode that this atom carries. Bounds for a finite mass difference follow, and then a closed formula for $n$ atoms that move equally.

## 1. Premises and notation

The crystal has $N$ mobile atoms with $f=3N$ Cartesian coordinates. Atoms outside this set are held fixed. The diagonal matrix $M$ holds the masses, each atom's mass appearing three times. A superscript $T$ denotes the transpose, while $T$ in $k_BT$ is the temperature. The premises are these.

1. **Potential.** The nuclei move on a potential energy $V$ that does not depend on their masses. The minimum, the saddle point and the energy difference $E$ between them are then the same for both isotopes.
2. **Statistics.** The nuclei are classical and in thermal equilibrium in the initial well.
3. **Counting.** Every crossing of a dividing surface through the saddle point, in the direction out of the well, counts as one jump.
4. **Harmonic expansion.** With $x$ the displacement from the minimum and $z$ the displacement from the saddle point,

$$V=V_0+\tfrac12x^TK_0x,\qquad V=V_0+E+\tfrac12z^TK_sz .$$

The first form is used for the well and the second on the dividing surface, and the Gaussian integrals are extended to infinity. The matrix $K_0$ is positive definite. The matrix $K_s$ has one negative eigenvalue, and its other eigenvalues are positive.

5. **Substitution.** Changing the isotope changes $m_t$ and no other mass.

## 2. The rate as an equilibrium flux

In the mass-weighted coordinates $y=M^{1/2}z$ the kinetic energy is $\tfrac12\dot y^T\dot y$, and the saddle Hessian becomes

$$D_s=M^{-1/2}K_sM^{-1/2}.$$

By Sylvester's law of inertia $D_s$ has as many negative eigenvalues as $K_s$, namely one. Call it $-\kappa^2$ with $\kappa>0$, and let $e$ be its unit eigenvector, pointing out of the well. The other eigenvalues are $\omega_j'^2$ with $j=2,\dots,f$. At the minimum the matrix $D_0=M^{-1/2}K_0M^{-1/2}$ has the eigenvalues $\omega_j^2$ with $j=1,\dots,f$. All $\omega$ are angular frequencies.

The dividing surface is the plane $q=e^Ty=0$. The rate is the equilibrium flux through it, divided by the population of the well:

$$w=\left\langle \dot q\,\Theta(\dot q)\,\delta(q)\right\rangle_{\text{well}} .$$

Here $\Theta$ is the unit step function. The Boltzmann factor separates into a velocity part and a configuration part, so the average is a product of two factors.

**Velocity factor.** The velocity $\dot q=p$ has the weight $e^{-p^2/2k_BT}$, and all other velocities cancel between numerator and denominator:

$$\frac{\int_0^\infty p\,e^{-p^2/2k_BT}\,dp}{\int_{-\infty}^{\infty}e^{-p^2/2k_BT}\,dp}
=\frac{k_BT}{\sqrt{2\pi k_BT}}=\sqrt{\frac{k_BT}{2\pi}} .$$

**Configuration factor.** A rotation to normal coordinates preserves volume. Each stable mode of frequency $\omega$ contributes the Gaussian integral $\sqrt{2\pi k_BT}/\omega$. The plane has $f-1$ such modes and the well has $f$, so that

$$e^{-E/k_BT}\,
\frac{\prod_{j=2}^{f}\sqrt{2\pi k_BT}/\omega_j'}{\prod_{j=1}^{f}\sqrt{2\pi k_BT}/\omega_j}
=\frac{e^{-E/k_BT}}{\sqrt{2\pi k_BT}}\,
\frac{\prod_{j=1}^{f}\omega_j}{\prod_{j=2}^{f}\omega_j'} .$$

The product of the two factors is the Vineyard rate:

$$w=\frac{1}{2\pi}\,\frac{\prod_{j=1}^{f}\omega_j}{\prod_{j=2}^{f}\omega_j'}\;e^{-E/k_BT}. \tag{1}$$

## 3. All masses enter through the unstable mode

The determinant of a matrix is the product of its eigenvalues. Applied to $D_0$ and $D_s$, this gives

$$\prod_{j=1}^{f}\omega_j^2=\frac{\det K_0}{\det M},\qquad
\kappa^2\prod_{j=2}^{f}\omega_j'^2=\frac{|\det K_s|}{\det M}. \tag{2}$$

Dividing the first relation by the second cancels $\det M$. Taking the square root and inserting the result in (1) yields

$$w=\frac{\kappa}{2\pi}\sqrt{\frac{\det K_0}{|\det K_s|}}\;e^{-E/k_BT}. \tag{3}$$

The determinants and $E$ derive from $V$ and are independent of mass by premise 1. The masses therefore act on $w$ through $\kappa$ alone, and for two isotopes

$$\frac{w_a}{w_b}=\frac{\kappa_a}{\kappa_b}. \tag{4}$$

This holds for any mass difference. The temperature has dropped out.

## 4. The kinetic-energy factor

### Slope of the unstable frequency

Let $u=M^{-1/2}e$ be the unstable mode in ordinary displacements. The eigenvalue equation for $e$ becomes

$$K_su=-\kappa^2Mu. \tag{5}$$

The eigenvalue $-\kappa^2$ is simple, being the one negative eigenvalue, so $\kappa^2$ and a suitably normalised $u$ are differentiable in $m_t$. Let $P$ be the projector on the three coordinates of the tagged atom. Then $\partial M/\partial m_t=P$. With a dot over a bar-free symbol reserved for time, write $\partial$ for the derivative with respect to $m_t$ and differentiate (5):

$$K_s\,\partial u=-(\partial\kappa^2)\,Mu-\kappa^2Pu-\kappa^2M\,\partial u .$$

Multiply from the left by $u^T$. Since $K_s$ and $M$ are symmetric, (5) gives $u^TK_s\,\partial u=-\kappa^2u^TM\,\partial u$. The terms with $\partial u$ cancel, leaving

$$(\partial\kappa^2)\,u^TMu=-\kappa^2\,u^TPu .$$

With $u_i$ the displacement vector of atom $i$ and $u_t$ that of the tagged atom, this reads

$$\frac{d\ln\kappa^2}{d\ln m_t}=-\Delta K,\qquad
\Delta K=\frac{m_t|u_t|^2}{\sum_i m_i|u_i|^2}. \tag{6}$$

By (3), $d\ln w=d\ln\kappa=\tfrac12\,d\ln\kappa^2$, and therefore

$$\boxed{\;\frac{d\ln w}{d\ln m_t}=-\frac{\Delta K}{2}\;} \tag{7}$$

### The same slope from the frequency products

The determinant of $M$ contains the factor $m_t^3$. The relations (2), together with (6), then give

$$\frac{d}{d\ln m_t}\ln\prod_{j=1}^{f}\omega_j=-\frac32,\qquad
\frac{d}{d\ln m_t}\ln\prod_{j=2}^{f}\omega_j'=-\frac32+\frac{\Delta K}{2}.$$

Their difference is $-\Delta K/2$, in agreement with (7). The stable saddle modes lack the share $\Delta K$ that the unstable mode has taken, and this missing share is what remains in the rate.

### Meaning and range of $\Delta K$

Near the saddle point the equation of motion is $M\ddot z=-K_sz$. By (5) it has the solution $z=A\,u\,e^{\kappa t}$ with constant $A$. On this trajectory atom $i$ has the kinetic energy

$$\tfrac12m_i\,\kappa^2A^2|u_i|^2e^{2\kappa t}.$$

The time factor is common to all atoms, so the tagged atom's share of the total is constant and equals $\Delta K$ of (6).

Every term in the denominator of (6) is non-negative, so $0\le\Delta K\le1$. If the tagged atom takes part in the unstable mode, $u_t\ne0$ and $\Delta K>0$; this is assumed from here on. The value $\Delta K=1$ requires that all other atoms be at rest in the mode.

The shares of all atoms add to one. Correspondingly, if every mass is multiplied by the same factor $\lambda$, (5) is satisfied with the same $u$ and with $\kappa^2/\lambda$ in place of $\kappa^2$, so that $w$ is multiplied by $\lambda^{-1/2}$.

## 5. Finite mass differences

### Integral form

The mode $u$ can change with $m_t$, and $\Delta K$ is then a function of $m_t$. Integrating (7) from $m_b$ to $m_a$ gives

$$\ln\frac{w_a}{w_b}=\frac12\int_{m_a}^{m_b}\Delta K(m_t)\,\frac{dm_t}{m_t}. \tag{8}$$

For $m_a<m_b$ and $0<\Delta K\le1$ it follows that

$$1<\frac{w_a}{w_b}\le\sqrt{\frac{m_b}{m_a}} .$$

The lighter isotope jumps faster, and the ratio does not exceed the inverse square root of the mass ratio.

For a small relative difference $\delta=m_b/m_a-1$, (8) gives $w_a/w_b-1=\tfrac12\Delta K\,\delta+O(\delta^2)$, while $\sqrt{m_b/m_a}-1=\tfrac12\delta+O(\delta^2)$. Hence

$$\lim_{m_b\to m_a}\frac{w_a/w_b-1}{\sqrt{m_b/m_a}-1}=\Delta K(m_a). \tag{9}$$

### Bounds from the mode at one mass

The lowest eigenvalue of the symmetric matrix $D_s$ is the minimum of its Rayleigh quotient. In ordinary displacements this statement is

$$\kappa^2=\max_{v\ne0}\frac{-v^TK_sv}{v^TMv}. \tag{10}$$

Let $u_b$ be the unstable mode for the mass $m_b$, with kinetic share $\Delta K_b$. Use it as a trial vector for the mass $m_a$. The two mass matrices are related by $M_a=M_b+(m_a-m_b)P$, and $-u_b^TK_su_b=\kappa_b^2\,u_b^TM_bu_b$ by (5). Therefore

$$\kappa_a^2\ge\kappa_b^2\,\frac{u_b^TM_bu_b}{u_b^TM_au_b}
=\frac{\kappa_b^2}{1-\Delta K_b\,(1-m_a/m_b)} .$$

Exchanging the roles of $a$ and $b$ gives

$$\kappa_b^2\ge\frac{\kappa_a^2}{1+\Delta K_a\,(m_b/m_a-1)} .$$

With (4), the two inequalities enclose the rate ratio:

$$\left[1-\Delta K_b\left(1-\frac{m_a}{m_b}\right)\right]^{-1/2}
\le\frac{w_a}{w_b}\le
\left[1+\Delta K_a\left(\frac{m_b}{m_a}-1\right)\right]^{1/2}. \tag{11}$$

## 6. Several atoms moving equally

### Kinetic share

Suppose that in the unstable mode $n$ atoms, the tagged one among them, move with equal amplitude while the rest stand still. The $n-1$ companions have the common mass $m$. The amplitudes cancel in (6), and

$$\Delta K=\frac{m_t}{m_t+(n-1)m}. \tag{12}$$

If this form holds throughout the interval between $m_a$ and $m_b$, (8) becomes an elementary integral:

$$\ln\frac{w_a}{w_b}=\frac12\int_{m_a}^{m_b}\frac{dm_t}{m_t+(n-1)m}
=\frac12\ln\frac{m_b+(n-1)m}{m_a+(n-1)m}.$$

The ratio is thus

$$\boxed{\;\frac{w_a}{w_b}=R_n\equiv\sqrt{\frac{m_b+(n-1)m}{m_a+(n-1)m}}\;} \tag{13}$$

### What equal motion at both masses requires

For $n>1$ the condition behind (13) restricts the forces. Let the same $u$ satisfy (5) at both masses with a finite $K_s$. The left side $K_su$ is then the same vector in both cases. Comparing the components of a companion gives $\kappa_a^2m=\kappa_b^2m$. Comparing those of the tagged atom gives $\kappa_a^2m_a=\kappa_b^2m_b$. Together they imply $m_a=m_b$. Equal motion at two different masses is therefore a limiting case, in which the $n$ atoms are rigidly linked.

To construct the limit, let the vector $d$ contain a unit vector for each of the $n$ moving atoms, along its direction of motion, and zeros elsewhere. Then $d^Td=n$. Let $Q$ project on the space orthogonal to $d$, and set

$$K_s=K_1+c\,Q,\qquad d^TK_1d=-k<0,\qquad c>0 .$$

Here $K_1$ is a fixed symmetric matrix, and $c$ is a stiffness against every displacement orthogonal to $d$. Once $c$ exceeds the magnitudes of all eigenvalues of $K_1$, $K_s$ is positive on the $f-1$ dimensions orthogonal to $d$ and negative along $d$. It then has one negative and $f-1$ positive eigenvalues, as premise 4 demands.

The trial vector $d$ in (10) gives, for every such $c$,

$$\kappa^2\ge\frac{k}{d^TMd}.$$

For the opposite inequality, let $u_c$ be the maximising vector, normalised to $u_c^TMu_c=1$. Then

$$0<\kappa^2=-u_c^TK_1u_c-c\,u_c^TQu_c .$$

On the set of normalised vectors $|v^TK_1v|$ has a finite maximum $B$, so $u_c^TQu_c<B/c$. As $c\to\infty$ the part of $u_c$ orthogonal to $d$ vanishes, and with a suitable sign $u_c\to d/\sqrt{d^TMd}$. Since $\kappa^2\le-u_c^TK_1u_c$, the limit of $\kappa^2$ does not exceed $k/(d^TMd)$. The two inequalities together give

$$\lim_{c\to\infty}\kappa^2=\frac{k}{d^TMd}=\frac{k}{m_t+(n-1)m}.$$

Equation (4) is valid at each finite $c$, so the limit of $w_a/w_b$ is $R_n$. This establishes (13) for rigidly linked atoms.

### Equal motion at one mass

With finite forces, equal motion can hold at one of the two masses. If it holds at $m_a$, (12) turns the upper bound in (11) into

$$1+\frac{m_b-m_a}{m_a+(n-1)m}=\frac{m_b+(n-1)m}{m_a+(n-1)m}=R_n^2,$$

so $w_a/w_b\le R_n$. If it holds at $m_b$, the lower bound in (11) becomes $R_n$ by the same algebra, so $w_a/w_b\ge R_n$.

## 7. Illustration: $^{28}$Si and $^{30}$Si in silicon

Consider a silicon crystal made of $^{28}$Si, in which the tagged atom is either $^{28}$Si, with $m_a=$ 27.97693 amu, or $^{30}$Si, with $m_b=$ 29.97377 amu. The companion mass is $m=m_a$. The saddle is a model: the tagged atom and one neighbour each move along one direction, and $K_s$ does not couple these two coordinates to the others, on which it is positive definite. In the pair (tagged atom, neighbour) its block is

$$\frac12\begin{pmatrix}s-h&-(s+h)\\-(s+h)&s-h\end{pmatrix}.$$

The common displacement has the curvature $-h$ and the opposed displacement the curvature $+s$. The assumed values are $h=$ 20 N/m and $s=$ 40 N/m.

**Unstable frequency.** Put $g=(s-h)/2$. The condition $\det(K_s+\kappa^2M)=0$ for this block is

$$m_tm\,\kappa^4+g\,(m_t+m)\,\kappa^2-hs=0 .$$

The product of its roots in $\kappa^2$ is negative, so one root is positive:

$$\kappa^2=\frac{-g(m_t+m)+\sqrt{g^2(m_t+m)^2+4m_tm\,hs}}{2m_tm}.$$

For $^{28}$Si, $m_t=m$ and the root reduces to $\kappa_a^2=h/m$, with equal motion of the two atoms and $\Delta K_a=1/2$. The values are $\kappa_a=$ 2.0749 × 10¹³ s$^{-1}$ and $\kappa_b=$ 2.0392 × 10¹³ s$^{-1}$.

**Rate ratio.** By (4),

$$\frac{w_{28}}{w_{30}}=\frac{\kappa_a}{\kappa_b},$$

which evaluates to 1.01749. In this model $^{28}$Si jumps 1.75 percent more often than $^{30}$Si.

**Bounds.** For $^{30}$Si the second row of (5) gives the amplitude ratio

$$r=\frac{u_t}{u_{\text{neighbour}}}=\frac{2(g+\kappa_b^2m)}{s+h},\qquad
\Delta K_b=\frac{m_br^2}{m_br^2+m}.$$

These are $r=$ 0.9773 and $\Delta K_b=$ 0.5057. The lower bound in (11) is 1.01728. The upper bound is $R_2=$ 1.01769, because the two atoms move equally at $m_a$. The computed ratio lies between them.

**Recovered share.** The quotient in (9), taken at the finite mass difference of the two isotopes, is 0.4986. It agrees with $\Delta K_a=1/2$ to within one percent. The rate ratio of the two isotopes thus returns the kinetic share of the jumping atom in this model.